**Potential variance from random charges and random dipoles in a plane**

For independent charges $Q$ of areal density $n$ in a disc of radius $R$, seen from distance $z$ in a medium of dielectric constant $\kappa$, the variance is $\pi n\langle Q^2\rangle\ln(1+R^2/z^2)/\kappa^2$. For dipoles with normal and in-plane components $p_z$ and $p_\parallel$ it tends to $\pi n(\langle p_z^2\rangle/2+\langle p_\parallel^2\rangle/4)/(\kappa z)^2$. The program asserts these formulas against quadrature and simulated random samples. It also asserts the results for opposite pairs, for neutral samples and for the potential difference between two points. A sum over grid cells shows that placing one charge in each cell removes the logarithm. For the gate-stack example, the unscreened charge fluctuation rises from 0.029 eV at $R=10$ nm to 0.066 eV at 10000 nm, while the dipole value stays at 0.0056 eV. With dielectric layers and a metal gate the values become 0.009 eV for charges at the HfO$_2$/SiO$_2$ interface and 0.026 eV for dipoles just inside the SiO$_2$. The dipole value depends on this position: just inside the HfO$_2$, the same dipoles give less than the charges.

## Numerical check

```python
"""
Result under test: the variance of the electrostatic potential at height z over
a plane of independently placed sources (areal density n, disc radius R).
  charges Q:  pi n Q^2 ln(1 + R^2/z^2) / kappa^2          (grows without limit)
  dipoles p:  pi n (<pz^2>/2 + <ppar^2>/4) / (kappa z)^2  (finite as R grows)
Atomic-style units in the tests (unit charge, unit dipole, kappa = 1).
The example uses nm and eV, with coulomb = e^2/(4 pi eps0) in eV nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid

pi = np.pi
rng = np.random.default_rng(12345)


# ---------- derived formulas ----------
def charge_var(n, z, R):
    return pi * n * np.log(1 + (R / z) ** 2)


def normal_var(n, z, R):
    return pi * n / (2 * z**2) * (1 - (1 + (R / z) ** 2) ** -2)


def inplane_var(n, z, R):
    return pi * n / (4 * z**2) * (R**2 / (R**2 + z**2)) ** 2


def pair_var(n, a, b):
    return 2 * pi * n * np.log((a + b) ** 2 / (4 * a * b))


def neutral_var(n, z, R):
    mean_part = 4 * (np.sqrt(1 + (z / R) ** 2) - z / R) ** 2
    return pi * n * (np.log(1 + (R / z) ** 2) - mean_part)


def difference_var(n, z, rho):
    return 4 * pi * n * np.log((1 + np.sqrt(1 + rho**2 / (4 * z**2))) / 2)


def close(x, y, rel):
    return abs(x - y) <= rel * abs(y)


# ---------- quadrature from the definition ----------
def point(r, z):
    return 1 / np.sqrt(r * r + z * z)


def disc_integral(f, R, z):
    """Integral of f(r) over a disc, with r = z sinh(t)."""
    def g(t):
        return 2 * pi * z * z * np.sinh(t) * np.cosh(t) * f(z * np.sinh(t))
    return quad(g, 0, np.arcsinh(R / z), limit=400,
                epsabs=1e-12, epsrel=1e-9)[0]


step = 1e-4


def slope_z(r, z):
    return (point(r, z + step) - point(r, z - step)) / (2 * step)


def slope_r(r, z):
    return (point(r + step, z) - point(r - step, z)) / (2 * step)


for z in (0.7, 2.0):
    for R in (1.0, 10.0, 1000.0):
        q_charge = disc_integral(lambda r: point(r, z) ** 2, R, z)
        q_normal = disc_integral(lambda r: slope_z(r, z) ** 2, R, z)
        q_plane = disc_integral(lambda r: slope_r(r, z) ** 2 / 2, R, z)
        assert close(q_charge, charge_var(1, z, R), 1e-7)
        assert close(q_normal, normal_var(1, z, R), 1e-5)
        assert close(q_plane, inplane_var(1, z, R), 1e-5)

# Means: linear in R for charges of one sign, constant for aligned dipoles.
mean_charge = disc_integral(lambda r: point(r, 2.0), 50.0, 2.0)
assert close(mean_charge, 2 * pi * (np.hypot(50.0, 2.0) - 2.0), 1e-7)
mean_dipole = disc_integral(lambda r: -slope_z(r, 2.0), 1e4, 2.0)
assert close(mean_dipole, 2 * pi, 1e-3)

# Opposite charges at distances 1 and b on one normal, from short to long.
for b in (1.01, 3.0, 1000.0):
    direct = disc_integral(lambda r: (point(r, 1.0) - point(r, b)) ** 2,
                           1e6, 1.0)
    assert close(direct, pair_var(1, 1.0, b), 1e-5)
assert close(pair_var(1, 1.0, 1.001), 1e-6 * pi / 2, 2e-3)

# Potential difference between two points, by a two-dimensional integral.
t_nodes, t_weights = np.polynomial.legendre.leggauss(600)
t_top = np.arcsinh(1e5)
t_nodes, t_weights = (t_nodes + 1) * t_top / 2, t_weights * t_top / 2
angle = 2 * pi * np.arange(400) / 400
r_grid = np.sinh(t_nodes)[:, None]
area = (t_weights * np.sinh(t_nodes) * np.cosh(t_nodes))[:, None]
for rho in (1.0, 5.0):
    x, y = r_grid * np.cos(angle), r_grid * np.sin(angle)
    left = 1 / np.sqrt((x - rho / 2) ** 2 + y**2 + 1)
    right = 1 / np.sqrt((x + rho / 2) ** 2 + y**2 + 1)
    direct = np.sum(area * (left - right) ** 2) * 2 * pi / 400
    assert close(direct, difference_var(1, 1.0, rho), 1e-4)


# ---------- simulation of random samples (z = 1) ----------
def spread(phi):
    """Sample variance and its standard error."""
    dev = phi - phi.mean()
    var = np.mean(dev**2)
    return var, np.sqrt((np.mean(dev**4) - var**2) / len(phi))


def poisson_sample(kind, n, R, samples):
    counts = rng.poisson(n * pi * R**2, samples)
    owner = np.repeat(np.arange(samples), counts)
    r = R * np.sqrt(rng.random(len(owner)))
    dist = np.sqrt(r**2 + 1)
    if kind == "charge":
        weight = 1 / dist
    else:
        c = rng.uniform(-1, 1, len(r))
        along = np.cos(rng.uniform(0, 2 * pi, len(r)))
        weight = (c + np.sqrt(1 - c**2) * r * along) / dist**3
    return spread(np.bincount(owner, weights=weight, minlength=samples))


def neutral_sample(number, R, samples):
    """Exactly half the charges positive and half negative."""
    sign = np.where(np.arange(number) % 2 == 0, 1.0, -1.0)
    parts = []
    for _ in range(samples // 500):
        r2 = R**2 * rng.random((500, number))
        parts.append((1 / np.sqrt(r2 + 1)) @ sign)
    return spread(np.concatenate(parts))


simulated = []
for R in (5.0, 30.0):
    var, err = poisson_sample("charge", 0.1, R, 10000)
    expected = charge_var(0.1, 1.0, R)
    assert err < 0.05 * var and abs(var - expected) < 4 * err
    simulated.append(("one-sign charges", R, var, err, expected))
    var, err = poisson_sample("dipole", 0.1, R, 10000)
    expected = normal_var(0.1, 1, R) / 3 + 2 * inplane_var(0.1, 1, R) / 3
    assert err < 0.08 * var and abs(var - expected) < 4 * err
    simulated.append(("isotropic dipoles", R, var, err, expected))
for R, number, samples in ((10.0, 32, 20000), (100.0, 3200, 4000)):
    var, err = neutral_sample(number, R, samples)
    expected = neutral_var(number / (pi * R**2), 1.0, R)
    assert err < 0.05 * var and abs(var - expected) < 4 * err
    simulated.append(("neutral +- sample", R, var, err, expected))


# ---------- one charge per cell: order removes the logarithm ----------
def cell_variances(half_width):
    """Unit cells, z = 1: (independent charges, one charge in each cell)."""
    g, w = np.polynomial.legendre.leggauss(6)
    g, w = (g + 1) / 2, w / 2
    x = (np.arange(half_width)[:, None] + g).ravel()
    v = 1 / np.sqrt(x[:, None] ** 2 + x[None, :] ** 2 + 1)
    v = v.reshape(half_width, 6, half_width, 6)
    mean = np.einsum("iajb,a,b->ij", v, w, w)
    square = np.einsum("iajb,a,b->ij", v**2, w, w)
    return 4 * square.sum(), 4 * (square - mean**2).sum()


free_40, ordered_40 = cell_variances(40)
free_80, ordered_80 = cell_variances(80)
assert abs(free_80 - free_40 - 2 * pi * np.log(2)) < 0.01
assert abs(ordered_80 - ordered_40) < 1e-3

# ---------- worked example: regime of an HfO2/SiO2/Si gate stack ----------
coulomb = sc.e / (4 * pi * sc.epsilon_0) * 1e9      # eV nm
eps_hf, eps_ox, eps_si = 20.0, 4.0, 12.0
kappa = (eps_hf + eps_si) / 2
h_gate, t_ox, depth = 2.0, 1.0, 1.0                 # nm
z = t_ox + depth
n_charge, n_dipole, length = 0.01, 1.0, 0.1         # nm^-2, nm^-2, nm
n_carrier, mass, temperature = 0.05, 0.19, 300.0    # nm^-2, m_e, K
n_site = 7.0                                        # nm^-2
kT = sc.k * temperature / sc.e
dos = 4 * mass * sc.m_e / (2 * pi * sc.hbar**2) * sc.e * 1e-18
response = dos * (1 - np.exp(-n_carrier / (dos * kT)))   # 1/(eV nm^2)


def through(load, eps, k, thickness):
    """Surface response of a layer backed by a medium of response load."""
    th = np.tanh(k * thickness)
    return eps * (load + eps * th) / (eps + load * th)


def stack_var(density, pair=0.0, gate=True, carriers=False, s=depth,
              k_min=1e-6, eps=(eps_hf, eps_ox, eps_si)):
    """Variance at depth s in Si, in units of coulomb^2.
    Source: charge at the HfO2/SiO2 interface; if pair > 0, an opposite
    charge lies that far into the SiO2."""
    top_eps, ox, si = eps
    k = np.geomspace(k_min, 20.0, 8001)
    top = top_eps / np.tanh(k * h_gate) if gate else top_eps + 0 * k

    def transfer(x):
        up = through(top, ox, k, x)
        down = through(si, ox, k, t_ox - x)
        source = 4 * pi / (k * (up + down))
        rest = k * (t_ox - x)
        return (source * np.exp(-k * s)
                / (np.cosh(rest) + si / ox * np.sinh(rest)))

    phi = transfer(0.0)
    if pair > 0:
        phi = phi - transfer(pair)
    if carriers:
        up = through(through(top, ox, k, t_ox), si, k, s)
        own = 4 * pi * coulomb / (k * (up + si))
        phi = phi / (1 + response * own)
    return density * trapezoid(k**2 * phi**2 / (2 * pi), np.log(k))


def sigma(reduced_variance):
    return coulomb * np.sqrt(reduced_variance)


# Wavevector sums against real-space formulas in a uniform medium.
same = (kappa, kappa, kappa)
gate_uniform = pair_var(n_charge, z, z + 2 * h_gate) / kappa**2
assert close(stack_var(n_charge, eps=same), gate_uniform, 1e-4)
finite_pair = pair_var(n_dipole, z - length, z) / kappa**2
assert close(stack_var(n_dipole, pair=length, gate=False, eps=same),
             finite_pair, 1e-4)
# Layers alone keep the logarithm, with the mean constant of the two outer media.
gain = (stack_var(n_charge, gate=False, k_min=1e-6)
        - stack_var(n_charge, gate=False, k_min=1e-5))
assert close(gain, 2 * pi * n_charge * np.log(10) / kappa**2, 2e-3)
# A gate alone, or carriers alone, removes it.
for options in ({"gate": True}, {"gate": False, "carriers": True}):
    assert close(stack_var(n_charge, k_min=1e-6, **options),
                 stack_var(n_charge, k_min=1e-5, **options), 1e-4)

# Dipoles on a square lattice of sites, each site filled at random.
fill = n_dipole / n_site
site = np.arange(-150, 151) / np.sqrt(n_site)
site_r2 = site[:, None] ** 2 + site[None, :] ** 2
site_sum = np.sum(z**2 / (site_r2 + z**2) ** 3)
site_var = fill * (1 - fill) * site_sum * length**2 / kappa**2
ideal_dipole = normal_var(n_dipole, z, 1e9) * length**2 / kappa**2
assert close(site_var, (1 - fill) * ideal_dipole, 1e-3)

# ---------- printed numbers ----------
print("TESTS, z = 1, n about 0.1 in the random samples, reduced variance (no unit)")
for name, R, var, err, expected in simulated:
    print(f"{name}, R={R:.0f}: sim {var:.4f} +- {err:.4f}, formula {expected:.4f}")
print(f"unit cells, half-width 40, 80, independent: {free_40:.3f}, {free_80:.3f}")
print(f"same, one charge per cell: {ordered_40:.4f}, {ordered_80:.4f}")
print("INPUTS")
print(f"e^2/(4 pi eps0) = {coulomb:.5f} eV nm")
print(f"dielectric constants HfO2, SiO2, Si: {eps_hf:.0f}, {eps_ox:.0f}, {eps_si:.0f}")
print(f"uniform-model kappa = {kappa:.1f}")
print(f"HfO2, SiO2, channel depth = {h_gate}, {t_ox}, {depth} nm; z = {z} nm")
print(f"charge density = {n_charge * 1e14:.1e} cm^-2")
print(f"dipole density = {n_dipole * 1e14:.1e} cm^-2, length = {length} nm")
print(f"carriers = {n_carrier * 1e14:.1e} cm^-2, mass = {mass} m_e")
print(f"T = {temperature:.0f} K, kT = {kT:.5f} eV")
print("UNIFORM UNSCREENED MODEL, standard deviation of electron energy")
for R in (10.0, 100.0, 1e3, 1e4):
    s_q = sigma(charge_var(n_charge, z, R)) / kappa
    s_p = sigma(normal_var(n_dipole, z, R)) * length / kappa
    print(f"R = {R:.0f} nm: charges {s_q:.5f} eV, normal dipoles {s_p:.6f} eV")
decade = 2 * pi * n_charge * np.log(10) * (coulomb / kappa) ** 2
print(f"charge variance added per decade of R = {decade:.3e} eV^2")
print(f"dipole limit, R infinite = {sigma(ideal_dipole):.6f} eV")
plane_limit = sigma(inplane_var(n_dipole, z, 1e9)) * length / kappa
print(f"in-plane dipole limit = {plane_limit:.6f} eV")
half_z = sigma(normal_var(n_dipole, z / 2, 1e9)) * length / kappa
print(f"normal dipole limit at z = {z / 2} nm: {half_z:.6f} eV")
for rho in (10.0, 100.0, 1000.0):
    rms = sigma(difference_var(n_charge, z, rho)) / kappa
    print(f"charges, rms difference over {rho:.0f} nm = {rms:.5f} eV")
aligned = 4 * pi * coulomb * n_dipole * length
print(f"mean step of aligned dipoles, kappa model = {aligned / kappa:.4f} eV")
print("NEGLECTED EFFECTS, charges")
print(f"gate, uniform kappa: {sigma(gate_uniform):.5f} eV")
r_equal = z * np.sqrt(np.exp(gate_uniform * kappa**2 / (pi * n_charge)) - 1)
print(f"ungated disc of equal variance: R = {r_equal:.3f} nm = {10 * r_equal:.2f} angstrom")
gated = sigma(stack_var(n_charge))
print(f"gate and layers: {gated:.5f} eV, over kT: {gated / kT:.3f}")
full = sigma(stack_var(n_charge, carriers=True))
print(f"gate, layers and carriers: {full:.5f} eV")
only = sigma(stack_var(n_charge, gate=False, carriers=True))
print(f"layers and carriers, no gate: {only:.5f} eV")
near, far = (sigma(stack_var(n_charge, s=s)) for s in (0.5, 1.5))
print(f"gate and layers, depth 0.5, 1.5 nm: {near:.5f}, {far:.5f} eV")
print(f"carrier response / full degenerate value = {response / dos:.3f}")
field = sc.e * n_charge * 1e18 / (sc.epsilon_0 * eps_ox) * 1e-8
print(f"one-sign sheet, largest SiO2 field = {field:.3f} MV/cm")
print("NEGLECTED EFFECTS, dipoles on the silica side")
print(f"finite length in SiO2, uniform kappa: {sigma(finite_pair):.6f} eV")
print(f"site filling = {fill:.3f}, with exclusion: {sigma(site_var):.6f} eV")
open_dip = sigma(stack_var(n_dipole, pair=length, gate=False))
print(f"layers, no gate: {open_dip:.5f} eV")
gated_dip = sigma(stack_var(n_dipole, pair=length))
print(f"gate and layers: {gated_dip:.5f} eV, over kT: {gated_dip / kT:.3f}")
full_dip = sigma(stack_var(n_dipole, pair=length, carriers=True))
print(f"gate, layers and carriers: {full_dip:.5f} eV")
print("success")
```

It prints:

```
TESTS, z = 1, n about 0.1 in the random samples, reduced variance (no unit)
one-sign charges, R=5: sim 1.0271 +- 0.0152, formula 1.0236
isotropic dipoles, R=5: sim 0.1005 +- 0.0021, formula 0.1007
one-sign charges, R=30: sim 2.1487 +- 0.0300, formula 2.1374
isotropic dipoles, R=30: sim 0.1038 +- 0.0021, formula 0.1046
neutral +- sample, R=10: sim 0.4187 +- 0.0046, formula 0.4285
neutral +- sample, R=100: sim 1.6805 +- 0.0396, formula 1.6927
unit cells, half-width 40, 80, independent: 23.871, 28.225
same, one charge per cell: 0.1277, 0.1278
INPUTS
e^2/(4 pi eps0) = 1.43996 eV nm
dielectric constants HfO2, SiO2, Si: 20, 4, 12
uniform-model kappa = 16.0
HfO2, SiO2, channel depth = 2.0, 1.0, 1.0 nm; z = 2.0 nm
charge density = 1.0e+12 cm^-2
dipole density = 1.0e+14 cm^-2, length = 0.1 nm
carriers = 5.0e+12 cm^-2, mass = 0.19 m_e
T = 300 K, kT = 0.02585 eV
UNIFORM UNSCREENED MODEL, standard deviation of electron energy
R = 10 nm: charges 0.02879 eV, normal dipoles 0.005636 eV
R = 100 nm: charges 0.04462 eV, normal dipoles 0.005640 eV
R = 1000 nm: charges 0.05624 eV, normal dipoles 0.005640 eV
R = 10000 nm: charges 0.06584 eV, normal dipoles 0.005640 eV
charge variance added per decade of R = 1.172e-03 eV^2
dipole limit, R infinite = 0.005640 eV
in-plane dipole limit = 0.003988 eV
normal dipole limit at z = 1.0 nm: 0.011280 eV
charges, rms difference over 10 nm = 0.02498 eV
charges, rms difference over 100 nm = 0.05110 eV
charges, rms difference over 1000 nm = 0.07013 eV
mean step of aligned dipoles, kappa model = 0.1131 eV
NEGLECTED EFFECTS, charges
gate, uniform kappa: 0.01210 eV
ungated disc of equal variance: R = 1.764 nm = 17.64 angstrom
gate and layers: 0.00875 eV, over kT: 0.338
gate, layers and carriers: 0.00226 eV
layers and carriers, no gate: 0.00371 eV
gate and layers, depth 0.5, 1.5 nm: 0.01020, 0.00769 eV
carrier response / full degenerate value = 0.704
one-sign sheet, largest SiO2 field = 0.452 MV/cm
NEGLECTED EFFECTS, dipoles on the silica side
finite length in SiO2, uniform kappa: 0.005785 eV
site filling = 0.143, with exclusion: 0.005221 eV
layers, no gate: 0.02246 eV
gate and layers: 0.02576 eV, over kT: 0.996
gate, layers and carriers: 0.00800 eV
success
```
